# Dirac cone at K in a weak triangular-lattice potential: test program

```python
"""
Result under test: an electron in a weak triangular-lattice potential whose six
shortest Fourier coefficients equal V > 0 has its two lowest bands touching at
the zone corner K, in a cone of speed hbar*K/(2m), half the free value hbar*K/m.

Symbols: a lattice constant, K = 4 pi/(3a) corner wave number, E0 free energy at
K, V Fourier coefficient, x = V/E0, q wave vector measured from K, phi its angle
from the Gamma-K direction, M midpoint of a zone edge.
Energies are in eV and lengths in angstrom. The reference side samples the
potential in real space, Fourier transforms it and diagonalizes in plane waves.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

HBAR2_M = const.hbar**2 / const.m_e / const.e * 1e20      # eV angstrom^2
a = 10.0
V_example = 0.05
K = 4 * np.pi / (3 * a)
E0 = HBAR2_M * K**2 / 2
x_example = V_example / E0
B = 2 * np.pi / a * np.array([[1, -1 / np.sqrt(3)], [0, 2 / np.sqrt(3)]])
A = a * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
K_POINT = np.array([K, 0.0])
M_POINT = B[0] / 2
GAMMA = np.zeros(2)
N = 36
s, t = np.meshgrid(np.arange(N) / N, np.arange(N) / N, indexing="ij")
INDEX = np.array([(i, j) for i in range(-9, 10) for j in range(-9, 10)])


def fourier(samples):
    return np.fft.fft2(samples) / N**2


def cosine_samples(V, chi=0.0):
    """Six-wave potential; chi is the phase on three G vectors summing to zero."""
    return 2 * V * (np.cos(2 * np.pi * s + chi) + np.cos(2 * np.pi * t + chi)
                    + np.cos(2 * np.pi * (s + t) - chi))


def cosine(V, chi=0.0):
    return fourier(cosine_samples(V, chi))


def bumps(height, width, sites):
    """Repulsive Gaussian bumps at the given fractional sites of every cell."""
    total = np.zeros((N, N))
    for s0, t0 in sites:
        for i in range(-3, 4):
            for j in range(-3, 4):
                u, w = s - s0 - i, t - t0 - j
                px = u * A[0, 0] + w * A[1, 0]
                py = u * A[0, 1] + w * A[1, 1]
                total += height * np.exp(-(px**2 + py**2) / (2 * width**2))
    return fourier(total)


def basis(coef, centre, cut=7.1):
    """Plane waves with |centre + G| < cut*K, and their potential matrix."""
    G = INDEX @ B
    keep = np.linalg.norm(G + centre, axis=1) < cut * K
    n = INDEX[keep]
    d = (n[:, None, :] - n[None, :, :]) % N
    return G[keep], coef[d[..., 0], d[..., 1]]


def hamiltonian(k, waves):
    G, potential = waves
    return potential + np.diag(HBAR2_M / 2 * np.sum((G + k)**2, axis=1))


def levels(k, waves):
    return np.linalg.eigvalsh(hamiltonian(k, waves))


def at_K(coef, cut=7.1):
    return levels(K_POINT, basis(coef, K_POINT, cut))


def direction(phi):
    return np.array([np.cos(phi), np.sin(phi)])


def cone_slope(coef, q, phi, cut=7.1):
    """Half splitting of the lowest two bands per unit q, averaged over +q, -q."""
    waves = basis(coef, K_POINT, cut)
    split = 0.0
    for sign in (1, -1):
        e = levels(K_POINT + sign * q * direction(phi), waves)
        split += e[1] - e[0]
    return split / (4 * q)


def q_for(V, fraction):
    """q at which hbar^2 K q/m equals the given fraction of V."""
    return fraction * V / (HBAR2_M * K)


# Level order and second-order shifts at K
V = 0.002 * E0
e = at_K(cosine(V))
assert e[1] - e[0] < 1e-11
doublet_coef = (e[0] - E0 + V) * E0 / V**2
singlet_coef = (e[2] - E0 - 2 * V) * E0 / V**2
assert abs(doublet_coef + 2 / 3) < 0.02      # remainder is of order x
assert abs(singlet_coef + 5 / 3) < 0.03

# Opposite sign: the singlet is lowest and bands 2 and 3 touch
e = at_K(cosine(-V))
assert e[2] - e[1] < 1e-11
assert abs((e[1] - e[0]) / (3 * V) - 1) < 0.01

# Speed, its isotropy, and its first correction in V
V = 0.01 * E0
slopes = [cone_slope(cosine(V), q_for(V, 3e-4), p) for p in (0.0, 0.4, 1.1, 2.0)]
ratios = np.array(slopes) / (HBAR2_M * K)
assert np.all(abs(ratios - 0.5) < 1e-4)
speed_coef = (2 * ratios.mean() - 1) / 0.01**2
assert abs(speed_coef + 0.25) < 0.03


def branch_energies(V, q, phi):
    """Derived energies measured from the touching point, lower then upper."""
    tq = HBAR2_M * K * q
    return np.array([sg * tq / 2 + HBAR2_M * q**2 / 2
                     - tq**2 / (12 * V) * (1 + sg * np.cos(3 * phi))
                     for sg in (-1, 1)])


# Curvature and threefold warping of both branches
waves = basis(cosine(V), K_POINT)
touch = levels(K_POINT, waves)[0]
q = q_for(V, 0.02)
quadratic_scale = (0.02 * V)**2 / (6 * V)
for phi in (0.0, 0.3, np.pi / 3, 2.0):
    found = levels(K_POINT + q * direction(phi), waves)[:2] - touch
    assert np.all(abs(found - branch_energies(V, q, phi)) < 0.03 * quadratic_scale)


def berry_phase(coef, centre, radius):
    w = basis(coef, K_POINT)
    loop = [np.linalg.eigh(hamiltonian(centre + radius * direction(p), w))[1][:, 0]
            for p in np.linspace(0, 2 * np.pi, 60, endpoint=False)]
    product = 1.0 + 0j
    for i in range(len(loop)):
        product *= np.vdot(loop[i], loop[(i + 1) % len(loop)])
    return abs(np.angle(product))


# Berry phase of the lowest band, with a loop that misses K as control
radius = q_for(V_example, 0.3)
coef = cosine(V_example)
phase_on = berry_phase(coef, K_POINT, radius)
phase_off = berry_phase(coef, K_POINT - np.array([3 * radius, 0]), radius)
assert abs(phase_on - np.pi) < 1e-6 and phase_off < 1e-6

# Gap opened by a threefold phase (remainder relative order x)
V = 0.005 * E0
for chi in (0.05, 0.2):
    e = at_K(cosine(V, chi))
    assert abs((e[1] - e[0]) / (2 * np.sqrt(3) * V * np.sin(chi)) - 1) < 0.02

# Repulsive bumps: one per cell against two per cell on honeycomb sites
height, width = 0.2, 2.0
tri = bumps(height, width, [(0, 0)])
honey = bumps(height, width, [(1 / 3, 1 / 3), (2 / 3, 2 / 3)])
e_tri, e_honey = at_K(tri), at_K(honey)
tri_VG, honey_VG = tri[1, 0].real, honey[1, 0].real
assert tri_VG > 0 and e_tri[1] - e_tri[0] < 1e-10
assert abs((e_tri[2] - e_tri[1]) / (3 * tri_VG) - 1) < 0.05
tri_ratio = cone_slope(tri, q_for(tri_VG, 1e-3), 0.4) / (HBAR2_M * K)
assert abs(tri_ratio - 0.5) < 0.005
assert honey_VG < 0 and e_honey[2] - e_honey[1] < 1e-10
assert e_honey[1] - e_honey[0] > 2 * abs(honey_VG)


def band_edges(V):
    """Top of band 1 and bottom of band 2 on a mesh containing K and M."""
    w = basis(cosine(V), GAMMA)
    e = np.array([levels(i / 24 * B[0] + j / 24 * B[1], w)[:2]
                  for i in range(24) for j in range(24)])
    return e[:, 0].max(), e[:, 1].min()


def M_upper(V):
    return levels(M_POINT, basis(cosine(V), M_POINT))[1]


# Does any other state share the Dirac energy?
V = 0.002 * E0
assert abs((M_upper(V) - 0.75 * E0) / V - 1) < 0.02
e_full = at_K(coef)
top1, bottom2 = band_edges(V_example)
pocket = M_upper(V_example)
assert abs(top1 - e_full[0]) < 1e-5
assert abs(bottom2 - pocket) < 1e-5 and pocket < e_full[0]
threshold = brentq(lambda v: M_upper(v) - at_K(cosine(v))[0], 0.1 * E0, 0.25 * E0)
top1_strong, bottom2_strong = band_edges(0.2 * E0)
dirac_strong = at_K(cosine(0.2 * E0))[0]
assert abs(top1_strong - dirac_strong) < 1e-5
assert abs(bottom2_strong - dirac_strong) < 1e-5

# Worked example
samples = cosine_samples(V_example)
slope = cone_slope(coef, q_for(V_example, 1e-3), 0.4)
slope_limit = HBAR2_M * K / 2
to_speed = const.e * 1e-10 / const.hbar
second_doublet = E0 - V_example - 2 * V_example**2 / (3 * E0)
second_singlet = E0 + 2 * V_example - 5 * V_example**2 / (3 * E0)
q_test = q_for(V_example, 0.3)
to_M = 2 * np.pi / 3
w = basis(coef, K_POINT)
upper_M = levels(K_POINT + q_test * direction(to_M), w)[1] - e_full[0]
upper_G = levels(K_POINT + q_test * direction(np.pi), w)[1] - e_full[0]
chi_example = 0.05
e_gap = at_K(cosine(V_example, chi_example))
shift_E = abs(at_K(coef, 9.1)[0] - e_full[0])
shift_slope = abs(cone_slope(coef, q_for(V_example, 1e-3), 0.4, 9.1) - slope)
assert shift_E < 1e-9 and shift_slope < 1e-6
assert abs(second_doublet - e_full[0]) < E0 * x_example**3
assert abs(slope / slope_limit - 1 + x_example**2 / 4) < x_example**3

print(f"lattice constant a = {a:.1f} angstrom")
print(f"Fourier coefficient V = {V_example:.3f} eV")
print(f"hbar^2/m = {HBAR2_M:.4f} eV angstrom^2")
print(f"corner wave number K = {K:.5f} 1/angstrom")
print(f"free energy at K, E0 = {E0:.5f} eV")
print(f"ratio x = V/E0 = {x_example:.4f}")
print(f"potential maximum = {samples.max():.3f} eV")
print(f"potential minimum = {samples.min():.3f} eV")
print(f"doublet at K, first order = {E0 - V_example:.5f} eV")
print(f"doublet at K, second order = {second_doublet:.5f} eV")
print(f"doublet at K, full = {e_full[0]:.5f} eV")
print(f"doublet splitting at K, full, below 1e-10 eV: {e_full[1]-e_full[0] < 1e-10}")
print(f"singlet at K, first order = {E0 + 2 * V_example:.5f} eV")
print(f"singlet at K, second order = {second_singlet:.5f} eV")
print(f"singlet at K, full = {e_full[2]:.5f} eV")
print(f"free slope hbar^2 K/m = {HBAR2_M * K:.4f} eV angstrom")
print(f"cone slope, weak limit = {slope_limit:.4f} eV angstrom")
print(f"cone slope, with x^2 term = {slope_limit*(1-x_example**2/4):.4f} eV angstrom")
print(f"cone slope, full = {slope:.4f} eV angstrom")
print(f"cone speed, weak limit = {slope_limit * to_speed:.4e} m/s")
print(f"cone speed, full = {slope * to_speed:.4e} m/s")
print(f"full slope / free slope = {slope / (HBAR2_M * K):.5f}")
print(f"fitted V^2/E0 coefficient, doublet = {doublet_coef:.4f}")
print(f"fitted V^2/E0 coefficient, singlet = {singlet_coef:.4f}")
print(f"fitted x^2 coefficient, speed = {speed_coef:.4f}")
print(f"Berry phase / pi, loop around K = {phase_on / np.pi:.4f}")
print(f"Berry phase / pi, loop missing K = {phase_off / np.pi:.4f}")
print(f"test distance q from K = {q_test:.5f} 1/angstrom")
print(f"upper branch at q, pure cone = {slope_limit * q_test:.5f} eV")
print(f"upper branch at q toward M, formula = "
      f"{branch_energies(V_example, q_test, to_M)[1]:.5f} eV")
print(f"upper branch at q toward M, full = {upper_M:.5f} eV")
print(f"upper branch at q toward Gamma, formula = "
      f"{branch_energies(V_example, q_test, np.pi)[1]:.5f} eV")
print(f"upper branch at q toward Gamma, full = {upper_G:.5f} eV")
print(f"band 2 at M, first order = {0.75 * E0 + V_example:.5f} eV")
print(f"band 2 at M, full = {pocket:.5f} eV")
print(f"depth of M pocket below Dirac energy = {e_full[0] - pocket:.5f} eV")
print(f"isolation threshold for V, first order = {E0 / 8:.5f} eV")
print(f"isolation threshold for V, full = {threshold:.5f} eV")
print(f"isolation threshold V/E0, full = {threshold / E0:.4f}")
print(f"symmetry-breaking phase chi = {chi_example:.3f} rad")
print(f"gap from chi, formula = "
      f"{2 * np.sqrt(3) * V_example * np.sin(chi_example):.5f} eV")
print(f"gap from chi, full = {e_gap[1] - e_gap[0]:.5f} eV")
print(f"Gaussian bump height = {height:.2f} eV, width = {width:.1f} angstrom")
print(f"V_G, bumps on triangular sites = {tri_VG:.5f} eV")
print(f"slope / free slope, triangular bumps = {tri_ratio:.5f}")
print(f"V_G, bumps on honeycomb sites = {honey_VG:.5f} eV")
print(f"gap of bands 1 and 2 at K, honeycomb bumps = {e_honey[1]-e_honey[0]:.5f} eV")
print(f"plane waves in basis = {len(w[0])}, larger basis = "
      f"{len(basis(coef, K_POINT, 9.1)[0])}")
print(f"basis shift of Dirac energy = {shift_E:.1e} eV")
print(f"basis shift of cone slope = {shift_slope:.1e} eV angstrom")
print("done: every assertion held")
```

Running it gives:

```
lattice constant a = 10.0 angstrom
Fourier coefficient V = 0.050 eV
hbar^2/m = 7.6200 eV angstrom^2
corner wave number K = 0.41888 1/angstrom
free energy at K, E0 = 0.66850 eV
ratio x = V/E0 = 0.0748
potential maximum = 0.300 eV
potential minimum = -0.150 eV
doublet at K, first order = 0.61850 eV
doublet at K, second order = 0.61600 eV
doublet at K, full = 0.61610 eV
doublet splitting at K, full, below 1e-10 eV: True
singlet at K, first order = 0.76850 eV
singlet at K, second order = 0.76227 eV
singlet at K, full = 0.76213 eV
free slope hbar^2 K/m = 3.1918 eV angstrom
cone slope, weak limit = 1.5959 eV angstrom
cone slope, with x^2 term = 1.5937 eV angstrom
cone slope, full = 1.5939 eV angstrom
cone speed, weak limit = 2.4246e+05 m/s
cone speed, full = 2.4215e+05 m/s
full slope / free slope = 0.49936
fitted V^2/E0 coefficient, doublet = -0.6660
fitted V^2/E0 coefficient, singlet = -1.6677
fitted x^2 coefficient, speed = -0.2473
Berry phase / pi, loop around K = 1.0000
Berry phase / pi, loop missing K = 0.0000
test distance q from K = 0.00470 1/angstrom
upper branch at q, pure cone = 0.00750 eV
upper branch at q toward M, formula = 0.00683 eV
upper branch at q toward M, full = 0.00676 eV
upper branch at q toward Gamma, formula = 0.00758 eV
upper branch at q toward Gamma, full = 0.00757 eV
band 2 at M, first order = 0.55137 eV
band 2 at M, full = 0.53905 eV
depth of M pocket below Dirac energy = 0.07704 eV
isolation threshold for V, first order = 0.08356 eV
isolation threshold for V, full = 0.10548 eV
isolation threshold V/E0, full = 0.1578
symmetry-breaking phase chi = 0.050 rad
gap from chi, formula = 0.00866 eV
gap from chi, full = 0.00907 eV
Gaussian bump height = 0.20 eV, width = 2.0 angstrom
V_G, bumps on triangular sites = 0.02026 eV
slope / free slope, triangular bumps = 0.49991
V_G, bumps on honeycomb sites = -0.02026 eV
gap of bands 1 and 2 at K, honeycomb bumps = 0.06093 eV
plane waves in basis = 63, larger basis = 102
basis shift of Dirac energy = 7.2e-15 eV
basis shift of cone slope = 5.3e-11 eV angstrom
done: every assertion held
```
